# The d-shell interaction tensor in real harmonics, with parameters U and J, part 3

Five real d orbitals \(\phi_a(\mathbf r) = R(r)\,S_a(\mathbf n)\) share one radial function; the interaction \(v(|\mathbf r-\mathbf r'|)\) is spin-independent. The tensor, its parameters \(U\), \(J\) and the double counting are known; their use follows. Coulomb formulas are in atomic units, energies in eV unless marked; the superscript in \(F^k\) is a label.
\[
U_{abcd} = \langle ab|v|cd\rangle = \iint \phi_a^*(\mathbf r)\,\phi_b^*(\mathbf r')\,v\,\phi_c(\mathbf r)\,\phi_d(\mathbf r')\,d^3r\,d^3r', \tag{1}
\]
With \(U_{ab} = U_{abab}\), \(J_{ab} = U_{abba}\), the U(5)-invariant averages are
\[
U = \frac1{25}\sum_{ab}U_{ab},\qquad U-J = \frac1{20}\sum_{ab}\left(U_{ab}-J_{ab}\right). \tag{2}
\]
With \(\mu = \mathbf n\cdot\mathbf n'\), Legendre polynomials \(P_k\) and angular coefficients \(a_k\) (nonzero only for \(k=0,2,4\)),
\[
v = \sum_{k\ge0} v_k(r,r')\,P_k(\mu),\qquad v_k(r,r') = \frac{2k+1}{2}\int_{-1}^{1} v\,P_k(\mu)\,d\mu. \tag{3}
\]
\[
U_{abcd} = \sum_k a_k(abcd)\,F^k,\qquad F^k = \iint R^2(r)\,R^2(r')\,v_k(r,r')\,r^2r'^2\,dr\,dr', \tag{4}
\]
\[
U_{abcd} = A\,\delta_{ac}\delta_{bd} + C\,\Delta_{abcd} + 24B\;\mathrm{tr}\,M_{ac}M_{bd}. \tag{15}
\]
Here \(\Delta_{abcd} = \delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}\), \(M_{ac} = \tfrac12(Q_aQ_c+Q_cQ_a) - \tfrac13\delta_{ac}\,\mathbb 1\), \(S_a = \sqrt{15/8\pi}\;\mathbf n^TQ_a\mathbf n\), and
\[
A = F^0-\frac{49F^4}{441},\qquad B = \frac{F^2}{49}-\frac{5F^4}{441},\qquad C = \frac{35F^4}{441}.
\]
\[
U_{aa} = F^0+\tfrac{4}{49}(F^2+F^4) = A+4B+3C. \tag{16}
\]
For \(a\ne b\),
\[
J_{ab} = C+\beta_{ab}B = \frac{\beta_{ab}}{49}F^2+\frac{35-5\beta_{ab}}{441}F^4. \tag{17}
\]
\[
U_{ab} = A+C+(4-2\beta_{ab})B = U_{aa}-2J_{ab}, \tag{18}
\]
where \(\beta=0\) for \((xy,x^2-y^2)\), 1 for \((yz,z^2)\), \((xz,z^2)\), 4 for \((xy,z^2)\), \((x^2-y^2,z^2)\), and 3 otherwise.
\[
U = F^0. \tag{19}
\]
\[
J = \frac{F^2+F^4}{14}. \tag{21}
\]
Thus \(U_{aa} = U+\tfrac87J\). Off-diagonal means in the real and complex (\(m\)) bases are
\[
\overline{J_{ab}} = \frac{5U+20J-5U-\tfrac{40}7J}{20} = \tfrac57J,\qquad \overline{U_{ab}} = \frac{25U-5U-\tfrac{40}7J}{20} = U-\tfrac27J. \tag{22}
\]
\[
\overline{J_{mm'}} = \frac{70-14}{49\cdot20}F^2+\frac{630-70}{441\cdot20}F^4 = \frac2{35}F^2+\frac4{63}F^4. \tag{23}
\]
With \(n^\sigma_{ca} = \langle c^\dagger_{a\sigma}c_{c\sigma}\rangle\), \(n = n^\uparrow+n^\downarrow\), \(N_\sigma = \mathrm{Tr}\,n^\sigma\), \(N = N_\uparrow+N_\downarrow\),
\[
E[n] = \tfrac12\sum_{abcd}U_{abcd}\,n_{ca}n_{db}-\tfrac12\sum_\sigma\sum_{abcd}U_{abcd}\,n^\sigma_{da}n^\sigma_{cb}. \tag{24}
\]
Its mean over determinants with fixed integer \(N_\uparrow,N_\downarrow\) is the fully localized double counting:
\[
\overline E = UN_\uparrow N_\downarrow+\tfrac12(U-J)\sum_\sigma N_\sigma(N_\sigma-1) = \tfrac12UN(N-1)-\tfrac12J\sum_\sigma N_\sigma(N_\sigma-1)\equiv E_{\rm dc}, \tag{25}
\]

### Relation to the Dudarev form

For isotropic occupations \(n^\sigma = (N_\sigma/5)\mathbb 1\), (24) needs only the two sums, \(\sum U_{ab} = 25U\) and \(\sum J_{ab} = 25U-20(U-J)\):
\[
E = \tfrac12UN^2-\tfrac12\sum_\sigma N_\sigma^2\left[U-\tfrac45(U-J)\right] = UN_\uparrow N_\downarrow+\tfrac25(U-J)\sum_\sigma N_\sigma^2.
\]
Subtracting (25), now with fractional \(N_\sigma\),
\[
E-E_{\rm dc} = \tfrac12(U-J)\sum_\sigma\left(N_\sigma-\tfrac15N_\sigma^2\right) = \tfrac12(U-J)\sum_\sigma\mathrm{Tr}\left[n^\sigma-(n^\sigma)^2\right], \tag{26}
\]
which is the Dudarev expression. For anisotropic occupations the two forms differ in general, though not always: for one electron in one orbital both are zero. With occupations 0 and 1 in the real basis the Dudarev term is zero, while \(E-E_{\rm dc}\) is the sum of the deviations of the pair energies from their means. For a same-spin pair, (16) to (18) give \(U_{ab}-J_{ab} = U_{aa}-3J_{ab}\), with \(F^2\) coefficient \((4-3\beta)/49\) and \(F^4\) coefficient \((15\beta-69)/441\). Using \(1/14 = 3.5/49 = 31.5/441\),
\[
(U_{ab}-J_{ab})-(U-J) = \frac{7.5-3\beta}{49}F^2-\frac{5(7.5-3\beta)}{441}F^4 = \left(\tfrac{15}2-3\beta_{ab}\right)B. \tag{27}
\]
Three spin-up electrons in \(xy,yz,xz\) form three pairs with \(\beta=3\) and have the correction \(-\tfrac92B\). An opposite-spin pair deviates by \(U_{ab}-U\), which is \(\tfrac87J\) in one orbital and \(\tfrac87J-2J_{ab}\) in different orbitals, and this part does not vanish at \(B=0\).

### Two electrons of equal spin

The ten antisymmetric states with \(m_1>m_2\) have total \(M = m_1+m_2\) equal to \(\pm3\) once, \(\pm2\) once, \(\pm1\) twice and \(0\) twice. This is one multiplet with \(L=3\) and one with \(L=1\), and rotational invariance makes each degenerate. The determinant of \(z^2\) and \(xy\) combines \(m=0\) with \(m=\pm2\), has only \(M=\pm2\), and so is pure \(L=3\). With \(\beta=4\), (27) gives \(E_3 = U-J-\tfrac92B\). The trace of the \(10\times10\) matrix is \(10(U-J) = 7E_3+3E_1\), so \(E_1 = U-J+\tfrac{21}2B\).

### From \(U\) and \(J\) to the tensor

The tensor has three parameters and (19), (21) fix two. The ratio \(\rho = F^4/F^2\) is an extra input:
\[
F^0 = U,\qquad F^2 = \frac{14J}{1+\rho},\qquad F^4 = \rho F^2. \tag{28}
\]
The quantities \(U_{aa}\), the means (22), \(E_{\rm dc}\) and (26) do not depend on \(\rho\). Equation (28) gives \(B = 14J(9-5\rho)/[441(1+\rho)]\), so the individual \(J_{ab}\), the deviations (27) and the three- and four-index elements do.

## 8. Worked example: Mn\(^{2+}\)

The ion is computed at the UHF/def2-TZVP level with the configuration [Ar]3d\(^5\), all d electrons spin up; the total energy is \(-1149.087\) hartree. The spin-up d shell is full and its density spherical, and the program asserts that the five occupied d orbitals share one radial function, which has \(\langle r\rangle = 1.100\) bohr. Four decimals are kept below so that the identities can be followed. They describe this basis and this method, and they are bare integrals, not screened parameters for a solid.

Radial quadrature of (4) gives
\[
F^0 = 22.8334,\qquad F^2 = 10.6287,\qquad F^4 = 6.6254\ \text{eV},\qquad\rho = 0.6234.
\]
Independently, all 625 elements (1) are obtained from analytic Gaussian integrals. The largest absolute difference from \(\sum_ka_kF^k\) is \(1.1\times10^{-7}\) eV, against a largest element of about 24 eV.

The analytic integrals sum to \(\sum U_{ab} = 570.8349\) eV and \(\sum J_{ab} = 138.8156\) eV. Then \(U = 570.8349/25 = 22.8334\) eV and \(U-J = 432.0193/20 = 21.6010\) eV, so \(J = 1.2324\) eV. The radial side gives \((10.6287+6.6254)/14 = 17.2541/14 = 1.2324\) eV. In atomic units \(U = 0.83911\) and \(J = 0.04529\) hartree.

For the individual elements, \(B = 10.6287/49-5\cdot6.6254/441 = 0.21691-0.07512 = 0.14179\) eV and \(C = 35\cdot6.6254/441 = 0.5258\) eV. Equation (16) gives \(U_{aa} = 22.8334+\tfrac4{49}\cdot17.2541 = 24.2419\) eV. For \(\beta=3\), \(J_{ab} = 0.5258+3\cdot0.14179 = 0.9512\) eV and \(U_{ab} = 24.2419-2\cdot0.9512 = 22.3395\) eV. The analytic integrals are:

| \(\beta\) | \(U_{ab}\) (eV) | \(J_{ab}\) (eV) |
|---|---|---|
| 0 | 23.1902 | 0.5258 |
| 1 | 22.9067 | 0.6676 |
| 3 | 22.3395 | 0.9512 |
| 4 | 22.0559 | 1.0930 |

Every exchange integral between different real orbitals is smaller than \(J\). The real-basis means are \(\tfrac57\cdot1.2324 = 0.8803\) eV and \(22.8334-\tfrac27\cdot1.2324 = 22.4813\) eV, and the complex-basis mean (23) is \(0.6074+0.4207 = 1.028\) eV. The program asserts that the tensor is unchanged by a random rotation, that \(U\) and \(J\) are unchanged by a random unitary mixing, and that a random O(5) mixing does change the tensor; for the matrix drawn, the largest change of an element is 0.933 eV.

Diagonalizing the same-spin two-electron matrix gives seven levels at 20.9629 eV and three at 23.0898 eV, with mean \((7\cdot20.9629+3\cdot23.0898)/10 = 21.6010\) eV. The formulas of Section 7 give \(21.6010-4.5\cdot0.14179 = 20.9629\) eV and \(21.6010+10.5\cdot0.14179 = 23.0898\) eV.

For \(N_\uparrow=3\), \(N_\downarrow=2\), (25) is \(10U-4J = 228.334-4.930 = 223.404\) eV. The mean over the 100 determinants in a random unitary basis is 223.404 eV, and the individual energies in that basis spread over 3.467 eV. The d–d energy of the five UHF orbitals, from Coulomb and exchange matrices built on their density, is 216.010 eV, equal to \(10\cdot21.6010\). For \(n^\uparrow = 0.9\,\mathbb 1\), \(n^\downarrow = 0.2\,\mathbb 1\), the trace in (26) is \(5\cdot0.09+5\cdot0.16 = 1.25\), and \(\tfrac12\cdot21.6010\cdot1.25 = 13.501\) eV agrees with the full correction. For \(xy,yz,xz\) spin up, the full correction is \(-4.5\cdot0.14179 = -0.6381\) eV where the Dudarev term is zero.

### An isotropically screened model

Take \(v(s) = \mathrm{erfc}(\omega s)/s = 1/s-\mathrm{erf}(\omega s)/s\), with \(s = |\mathbf r-\mathbf r'|\) and \(\omega = 0.5\) bohr\(^{-1}\) as a round model value. The multipoles of the second part are computed from (3), and the tensor again from analytic integrals. The program asserts (4), (19) and (21) for this case too. The results are \(F^0 = 10.2507\), \(F^2 = 10.3892\), \(F^4 = 6.6207\) eV, so \(U = 10.2507\) eV, \(J = 17.0099/14 = 1.2150\) eV and \(\rho = 0.6373\). Relative to the bare values, \(U\) is multiplied by 0.4489 and \(J\) by 0.9858, and the program asserts that the relative loss of \(U\) is more than twice that of \(J\).

The reason can be read from the series \(\mathrm{erf}(\omega s)/s = (2\omega/\sqrt\pi)\left[1-\omega^2s^2/3+\omega^4s^4/10-\dots\right]\). Since \(s^2 = r^2+r'^2-2rr'\mu\), the term \(s^{2p}\) is a polynomial of degree \(p\) in \(\mu\) and contributes only to \(k\le p\). At leading order in \(\omega\) times the orbital size, the subtraction from \(F^0\), \(F^2\), \(F^4\) therefore starts at \(\omega\), \(\omega^5\), \(\omega^9\). The computed subtractions, 12.58, 0.24 and 0.005 eV, fall in that order. The argument gives the ordering and not the size: here \(\omega\langle r\rangle\approx0.55\) is not small, and already for \(F^0\) the leading term \(2\omega/\sqrt\pi = 0.564\) hartree \(= 15.35\) eV overestimates the computed 12.58 eV. This is a statement about removing a part of \(v\) that is smooth on the scale of the orbital; it does not cover screening that varies on that scale.

### Round input

For \(U = 4\) eV, \(J = 1\) eV and the computed ratio \(6.6254/10.6287 = 0.62335\), (28) gives \(F^2 = 14/1.62335 = 8.6241\) eV and \(F^4 = 14-8.6241 = 5.3759\) eV, with \(B = 0.11505\) eV. Then \(U_{aa} = 4+8/7 = 5.1429\) eV and \(\overline{J_{ab}} = 5/7 = 0.7143\) eV. For the pair \((xy,yz)\), \(J_{ab} = 35\cdot5.3759/441+3\cdot0.11505 = 0.7718\) eV and \(U_{ab} = 5.1429-2\cdot0.7718 = 3.599\) eV. These values can serve as reference output for a routine that builds the tensor.

## 9. Spheres, partial waves and failure of the assumptions

In a PAW or ultrasoft code the radial function is known or chosen inside a sphere of radius \(r_c\). Equations (19) and (21) hold for a function cut at \(r_c\), with \(F^k\) taken over that function, because normalization never entered. The numbers do depend on the choice: \(F^k\) is quartic in \(R\), so it scales as the square of the norm \(\int R^2r^2dr\). For the Mn\(^{2+}\) function and \(r_c = 2.0\) bohr the norm inside is 0.9267. After renormalization, radial quadrature gives \(F^0 = 24.730\), \(F^2 = 11.944\), \(F^4 = 7.535\) eV, so \(J = 1.391\) eV and \(\rho = 0.6308\). These values are computed by one route only. Relative to the uncut function \(F^0\) is 8% larger, \(J\) is 13% larger and \(\rho\) is 1.2% larger. Without renormalization \(F^0\) would be \(0.9267^2\cdot24.730 = 21.24\) eV, and \(\rho\) would be the same, since a common factor cancels in it. The occupation matrix must refer to the same convention as the \(F^k\): the product in (24) is unchanged if \(R\to\lambda R\) is accompanied by \(n\to n/\lambda^2\), but (25) and (26) compare \(N\) with 1 and have their meaning only when a filled orbital has occupation 1.

With several d partial waves \(R_i\) per atom, the separation of Section 2 still holds with the same \(a_k\), but the radial factor becomes \(F^k_{ijpq}\), built from \(R_iR_p\) at \(r\) and \(R_jR_q\) at \(r'\). The angular sums of Section 6 apply to each set of radial indices separately. Equations (19) and (21) give a single \(U\) and \(J\) once all partial waves have been projected onto one correlated radial function, or once the \(F^k\) have been declared independent of the radial indices as a model.

The three-parameter form is guaranteed by a common radial function and a spin-independent interaction that depends on the two directions only through \(\mu = \mathbf n\cdot\mathbf n'\). Dependence on the distance alone is sufficient for the second condition, and Section 2 uses no more than \(v(r,r',\mu)\). The form fails in general when either condition is lost. If the \(t_{2g}\) and \(e_g\) orbitals have different radial extent, as Wannier functions in a crystal may, \(F^k\) depends on the orbital indices and cannot be taken out of the sums over \(a\) and \(b\). If the screening is anisotropic, \(v\) depends on \(\mathbf n\) and \(\mathbf n'\) separately and (3) does not apply. In both cases the averages (2) can still be formed from computed matrix elements and are still invariant under U(5), but (15) built from them is a spherical model of the true tensor, and relations such as equal \(U_{aa}\) or \(U_{ab} = U_{aa}-2J_{ab}\) are no longer guaranteed. A violation in a computed tensor shows that the spherical model does not hold; the absence of one does not prove that it does, since these relations do not test the pattern (17) or the three- and four-index elements.

An average over part of the shell is not covered either, since (19) and (21) rest on sums over all five orbitals. Within \(xy,yz,xz\) every pair has \(\beta=3\), so the exchange integral is \(C+3B = 3F^2/49+20F^4/441\), which is 0.9512 eV for the ion above against \(J = 1.2324\) eV.

For noncollinear spins the tensor (15) and the values (19), (21) are unchanged, because \(v\) does not act on spin. The energy (24) then acquires exchange terms with the spin-off-diagonal blocks of the occupation matrix, and (25) as written, with its fixed \(N_\uparrow\) and \(N_\downarrow\), refers to one quantization axis. If spin–orbit coupling gives the \(j=3/2\) and \(j=5/2\) states different radial functions, the common-\(R\) assumption fails in the same way as for a crystal field.

## Numbers as computed

```
k=0: P_k coefficient of P2^2 = 1/5, direct sum = 25.0000, exchange sum = 5
k=2: P_k coefficient of P2^2 = 2/7, direct sum = 0.0000, exchange sum = 10/7
k=4: P_k coefficient of P2^2 = 18/35, direct sum = 0.0000, exchange sum = 10/7
49*a2(abba), order ['xy', 'yz', 'z2', 'xz', 'x2-y2']
   xy [4, 3, 4, 3, 0]
   yz [3, 4, 1, 3, 3]
   z2 [4, 1, 4, 1, 4]
   xz [3, 3, 1, 4, 3]
   x2-y2 [0, 3, 4, 3, 4]
mean beta over a!=b = 2.5000
49*a2(xy,yz,xz,z2) = 1.732051, 441*a4 = -8.660254
complex basis mean J(m!=m') coefficients: F2 0.057143, F4 0.063492
Mn2+ UHF/def2-TZVP energy = -1149.08700 hartree
<r> of 3d = 1.1002 bohr
F0 = 22.8334 eV, F2 = 10.6287 eV, F4 = 6.6254 eV
F4/F2 = 0.6234, B = 0.14179 eV
max |integral - sum a_k F^k| over 625 elements = 1.1e-07 eV
sum U_ab = 570.8349 eV, sum J_ab = 138.8156 eV
averages: U = 22.8334 eV, J = 1.2324 eV, U-J = 21.6010 eV
in hartree: U = 0.83911, J = 0.04529
U_aa = 24.2419 eV
xy,x2-y2 beta=0: U_ab = 23.1902 eV, J_ab = 0.5258 eV
yz,z2 beta=1: U_ab = 22.9067 eV, J_ab = 0.6676 eV
xy,yz beta=3: U_ab = 22.3395 eV, J_ab = 0.9512 eV
xy,z2 beta=4: U_ab = 22.0559 eV, J_ab = 1.0930 eV
real basis a!=b: mean U_ab = 22.4813 eV, mean J_ab = 0.8803 eV
largest change under a generic O(5) mixing = 0.933 eV
complex basis m!=m': mean J = 1.0280 eV
d2 same spin: 7 x 20.9629 eV, 3 x 23.0898 eV, mean = 21.6010 eV
Nup=3, Ndn=2: determinant mean = 223.404 eV, FLL = 223.404 eV, spread = 3.467 eV
d5 high spin: d-d energy = 216.010 eV, 10(U-J) = 216.010 eV
n_up=0.9, n_dn=0.2: full correction = 13.501 eV, Dudarev = 13.501 eV
t2g^3 up: full correction = -0.6381 eV, -4.5 B = -0.6381 eV
erfc, omega = 0.5 1/bohr: F0 = 10.2507, F2 = 10.3892, F4 = 6.6207 eV
erfc: U = 10.2507 eV, J = 1.2150 eV, F4/F2 = 0.6373
erfc/bare: U ratio = 0.4489, J ratio = 0.9858
sphere rc = 2.0 bohr: norm inside = 0.9267
cut, renormalized: F0 = 24.730, F2 = 11.944, F4 = 7.535 eV
cut: J = 1.3913 eV, F4/F2 = 0.6308
input U = 4.0 eV, J = 1.0 eV, F4/F2 = 0.6234
  F2 = 8.6241 eV, F4 = 5.3759 eV, B = 0.11505 eV
  U_aa = 5.1429 eV, mean J_ab = 0.7143 eV
  xy,yz: U_ab = 3.5992 eV, J_ab = 0.7718 eV
```
